Threshold of a double-gated SiC fin and a bulk channel

**Problem**

A p-type 4H-SiC channel has acceptor density N = 1×10¹⁷ cm⁻³ and lies under 50 nm of oxide. It is built in two ways: as a bulk channel with one gate, and as a fin of thickness t = 50 nm with a gate on each side, the two gates being tied together. Threshold is defined as the gate voltage at which the surface potential reaches ψₛ = 2.98 V in either device. The temperature is 300 K. The relative permittivities are κ = 9.7 for SiC and κₒₓ = 3.9 for the oxide, both rough typical values.

(a) By how much do the two thresholds differ, and for which fin thicknesses does the formula hold?
(b) How does the answer change when the electrons present at threshold are counted?
(c) What does charge trapped at the interface do to the difference?

The potential ψ measures downward band bending. Its zero is the band position in neutral p-type material whose Fermi level equals that of the source. The fin may contain no neutral region, but the reference still has a meaning: equal ψ implies equal electron density. The drain bias is small, the channel is long, and the fin is tall enough for a one-dimensional treatment. Both devices have the same flat-band voltage V_FB, which includes the gate work function and any interface charge already present.

The algebra uses atomic units, so the elementary charge and 4πε₀ are both 1. Numbers are in engineering units.

**First estimate by scaling**

Depleted acceptors carry charge density −N, and Poisson's equation reads

ψ″ = 4πN/κ.

If the potential changes by ψₛ over a depth W₀, its curvature is of order ψₛ/W₀². Setting this equal to 4πN/κ gives

W₀ = √(κψₛ/(4πN)).

In engineering units this is √(κε₀ψₛ/(eN)). With κε₀ = 8.59×10⁻¹³ F/cm and eN = 0.0160 C/cm³, W₀ is about 126 nm. The charge eNW₀ is then about 0.202 μC/cm². The oxide capacitance is 0.0691 μF/cm², so the bulk oxide drop is about

0.202/0.0691 ≈ 2.9 V.

Each gate of the fin has only half the fin to deplete, 25 nm or about a fifth of W₀, so its acceptor charge is much smaller. Neglecting that charge altogether, the estimate is that the fin threshold lies about 2.9 V below the bulk one. Two errors are to be expected: a missing factor of order one in W₀, and a neglected fin charge of relative order t/W₀.

**Exact solution of the depletion model**

*Gate voltage.* Let Q be the magnitude of the negative semiconductor charge per unit area belonging to one gate, and let x run inward from the surface. Integrating Poisson's equation from the surface to a plane of zero field gives the surface field

Fₛ = −ψ′(0) = 4πQ/κ.

If the interface carries no charge, the displacement is continuous, κₒₓFₒₓ = κFₛ = 4πQ. The drop across an oxide of thickness d is therefore

Fₒₓd = 4πdQ/κₒₓ = Q/C, with C = κₒₓ/(4πd).

The gate voltage is the sum of the flat-band voltage, the surface potential and the oxide drop:

V_G = V_FB + ψₛ + Q/C.

Fixed charge already present at the interface adds a constant to the oxide drop, the same at flat band as at threshold. V_FB contains this constant, so the formula for V_G still holds.

Since V_FB, ψₛ and C are the same in both devices, the thresholds differ only through Q.

*Bulk channel.* Both potential and field vanish at the depletion edge x = W. Integrating ψ″ = 4πN/κ twice from that edge gives

ψ′(x) = −(4πN/κ)(W − x),
ψ(x) = (2πN/κ)(W − x)².

Setting x = 0 and ψ(0) = ψₛ,

W = √(κψₛ/(2πN)),
Q_b = NW = √(κNψₛ/(2π)).

*Fin.* By symmetry the field vanishes at the mid-plane x = t/2, but the potential there need not vanish. Integrating from the mid-plane,

ψ′(x) = −(4πN/κ)(t/2 − x).

Each gate takes the charge of half the fin,

Q_f = Nt/2.

A second integration, now from the surface, gives

ψ(x) = ψₛ − (2πN/κ)(tx − x²).

At x = t/2 the bracket equals t²/4, so the drop from surface to centre is

Δ = πNt²/(2κ) = ψₛ(t/2W)².

The last form follows from 2πN/κ = ψₛ/W². Full depletion requires Δ < ψₛ, which means t < 2W.

*Difference.* Let D be the bulk threshold minus the fin threshold. For t < 2W,

D = (Q_b − Q_f)/C = (4πd/κₒₓ)[√(κNψₛ/(2π)) − Nt/2].

Taking out the factor Q_b = NW gives the equivalent form

D = (Q_b/C)(1 − t/2W).

*Limits.* As t becomes small, D approaches the whole bulk oxide drop Q_b/C, until confinement spoils the classical picture. At t = 2W the difference reaches zero. A thicker fin has a neutral core, each gate depletes its own width W, and D stays at zero within the depletion approximation.

*Numbers.* The depletion width is W = 178.7 nm, so 2W = 357.5 nm and the 50 nm fin is well inside the fully depleted range. The charges are 0.2864 μC/cm² for the bulk and 0.0401 μC/cm² per gate for the fin. Dividing by the capacitance gives oxide drops of 4.147 V and 0.580 V. Measured from flat band, the thresholds are

bulk: 2.98 + 4.147 = 7.127 V,
fin: 2.98 + 0.580 = 3.560 V.

Hence

D = 7.127 − 3.560 = 3.567 V,

or 0.1311 hartree per elementary charge. The fin threshold is lower by about 3.6 V.

The fin's centre lies only Δ = 0.058 V below its surface in potential. The bands are therefore bent by more than 2.9 V throughout the fin, although it contains little charge. The gates impose this bending relative to the source Fermi level; the acceptor charge sets the small variation across the fin and the 0.58 V oxide drop.

**Comparison of the two**

The scaling estimate of 2.9 V is about 18% below the depletion result. Its two errors have opposite signs. The true potential is a parabola that starts with zero slope at the depletion edge, so integrating twice produces a factor 1/2 that the scaling argument omitted. This makes W larger than W₀ by √2 and raises the bulk drop from 2.9 V to 4.15 V. The neglected fin charge then takes away 0.58 V. The estimate has the right dependence on N, ψₛ and d for a very thin fin, but it cannot give the factor 1 − t/2W or the thickness at which the difference disappears.

**Counting the mobile charge**

*Holes.* The depletion edge is not sharp. With holes included, and with θ the thermal voltage, Poisson's equation in the bulk is

ψ″ = (4πN/κ)(1 − e^(−ψ/θ)).

Multiplying by ψ′ and integrating from the neutral region, where ψ and ψ′ vanish, gives

ψ′²/2 = (4πN/κ)[ψ − θ(1 − e^(−ψ/θ))].

At the surface the exponential is negligible. Using Q = −κψ′(0)/(4π),

Q_b = √(κN(ψₛ − θ)/(2π)).

With θ = 0.0259 V this lowers the bulk drop by about 0.4%. A numerical solution of Poisson's equation with holes but no electrons gives D = 3.549 V.

*Electrons at equal surface potential.* The electron density is

n(x) = (nᵢ²/N) e^(ψ(x)/θ),

where nᵢ is the intrinsic density and the acceptors in the neutral reference are taken as fully ionized. Here nᵢ is taken from rough values at 300 K: a gap of 3.26 eV and band densities Nc = 1.7×10¹⁹ cm⁻³ and Nv = 2.5×10¹⁹ cm⁻³. With these, the chosen ψₛ is close to twice the Fermi potential, 2.984 V, so the surface electron density is of the order of N, about 0.84N. It is the same in both devices, but the sheet densities differ. Near the surface n falls by a factor e over a distance of about θ/Fₛ. The SiC surface fields are 0.333 MV/cm in the bulk and 0.0466 MV/cm in the fin, which gives 0.8 nm and 5.5 nm. The fin therefore holds several times more electrons per gate.

The numerical solution gives 6.6×10⁹ cm⁻² for the bulk and 5.2×10¹⁰ cm⁻² per gate for the fin. These add oxide drops of 0.015 V and 0.121 V, so that

D = 3.549 + 0.015 − 0.121 = 3.443 V.

*Electrons at equal sheet density.* A threshold read from a small current corresponds more nearly to a fixed number of electrons than to a fixed surface potential. If the fin is asked to hold only the bulk's 6.6×10⁹ cm⁻² per gate, its surface potential need be only 2.923 V. The electron contributions to the oxide drop are then equal and cancel, while the smaller band bending adds 0.057 V:

D ≈ 3.549 + 0.057 ≈ 3.61 V.

The figure of 3.6 V thus describes the depletion charge at fixed surface potential, and also the threshold at this fixed sheet density. At fixed surface potential, with electrons counted and the acceptors fully ionized, the figure is 3.4 V for the gap assumed. This value is sensitive to nᵢ: a gap of 3.23 eV gives 3.28 V and a gap of 3.29 eV gives 3.51 V, while the equal-sheet-density value stays between 3.60 and 3.61 V.

**Trapped charge and bias instability**

Suppose that bias stress leaves s additional electrons per unit area trapped at the interface. Gauss's law across the interface becomes κₒₓFₒₓ = κFₛ + 4πs, and the oxide drop becomes (Q + s)/C. At fixed surface potential the threshold rises by s/C, with no dependence on the semiconductor behind the interface. For this oxide the rise is 0.232 V per 10¹¹ cm⁻².

Equal trapping leaves D unchanged. It is, however, a larger fraction of the fin's 3.56 V above flat band than of the bulk's 7.13 V. Unequal trapping enters D directly: an excess of 1.54×10¹² cm⁻² on each fin face would cancel the whole difference.

If the interface carries no charge, the oxide field at threshold is 0.116 MV/cm in the fin and 0.829 MV/cm in the bulk. This does not by itself promise less stress in the on-state. Again without interface charge, the oxide field is (V_G − V_FB − ψₛ)/d. At equal gate voltage well above both thresholds the surface potentials are nearly equal (at 10 V above flat band they differ by about 0.01 V), so the oxide fields are nearly equal too. The fin gains a lower oxide field if its lower threshold is used to reduce the gate drive.

**The model beside real devices**

The thresholds above are measured from flat band; an actual threshold also needs V_FB. If V_FB is negative by a few volts, the fin may have little positive threshold left. Interface states that fill with electrons between flat band and threshold raise the threshold further. Their charge is not part of V_FB, and it leaves D unchanged only if it is the same in both devices.

The assumption of equal interface charge is open to doubt, because fin sidewalls and a planar channel can expose different crystal faces. A difference of a few 10¹¹ cm⁻² already moves D by more than the electron corrections do. The permittivity also depends on direction. If the planar channel has its field along the c axis, where κ is roughly 10.0 to 10.3, Q_b grows as √κ while Q_f is unchanged, and D rises by 0.07 to 0.13 V.

Aluminium acceptors, taken as 0.20 eV deep, are only about 15% ionized in neutral SiC at 300 K. In the depleted region they are filled, so Q_b and Q_f keep the full N. The neutral Fermi level shifts by 0.049 eV, and lowering ψₛ by that amount to keep the same electron density changes D in the closed formula by −0.034 V. The gradual filling of acceptors at the bulk depletion edge is left out of this figure and can give a correction of similar order. If ψₛ is instead held at 2.98 V, the electron density at the surface rises by a factor of about 6.6, and D with electrons counted falls from 3.443 V to roughly 3.1 V.

If ψₛ follows twice the Fermi potential, which for fully ionized acceptors falls to about 2.76 V at 450 K, D in the closed formula decreases by 0.16 V from its 300 K value, and by about 0.21 V with holes and electrons counted (a rough gap narrowing of 2.6×10⁻⁴ eV/K is assumed). Incomplete ionization makes this decrease somewhat smaller. Confinement places the lowest electron level about 0.10 to 0.12 eV above the surface band edge in the bulk and about 0.03 eV above it in the fin. At fixed electron density this should widen the difference by something of order 0.1 V, a size inferred from the levels and not calculated. At threshold both the SiC and oxide fields are below 15% of rough breakdown values, taken as 2.5 MV/cm and 10 MV/cm.

Computed results

```
surface potential 2.98 V, temperature 300 K
acceptor density 1.0e+17 cm^-3
fin thickness 50 nm, oxide thickness 50 nm
relative permittivity: SiC 9.7, oxide 3.9 (rough)
band gap 3.26 eV (rough)
band densities Nc 1.7e+19, Nv 2.5e+19 cm^-3 (rough)
thermal voltage 0.02585 V
twice the Fermi potential, full ionization 2.984 V
oxide capacitance 0.06906 uF/cm^2
bulk depletion width W 178.7 nm; 2W 357.5 nm
depletion charge: bulk 0.2864 uC/cm^2
depletion charge: fin per gate 0.0401 uC/cm^2
oxide drop: bulk 4.147 V, fin 0.580 V
threshold above flat band: bulk 7.127 V, fin 3.560 V
fin surface-to-centre drop 0.0583 V
THRESHOLD FALL, closed form 3.567 V = 0.13107 hartree/e
fall, solver with hole tail, no electrons 3.549 V
fall, electrons counted, same surface potential 3.443 V
fall, electrons counted, same sheet density 3.605 V
fin surface potential at same sheet density 2.923 V
electron sheet at 2.98 V: bulk 6.56e+09 cm^-2
electron sheet at 2.98 V: fin per gate 5.22e+10 cm^-2
electron oxide drop at 2.98 V: bulk 0.015 V
electron oxide drop at 2.98 V: fin 0.121 V
shift per 1e11 cm^-2 trapped electrons 0.232 V
trapped-density difference cancelling fall 1.54e+12 cm^-2
acceptor depth 0.20 eV (rough)
ionized fraction in neutral SiC 0.152
Fermi-level shift from incomplete ionization 0.049 V
change of fall if surface potential drops by it -0.034 V
gap narrowing used 2.6e-04 eV/K (rough)
twice the Fermi potential at 450 K 2.761 V
change of fall, 300 to 450 K -0.159 V
lowest level, mass 0.33 (rough): bulk 0.117, fin 0.029 eV
lowest level, mass 0.58 (rough): bulk 0.097, fin 0.025 eV
surface electron density / Nc 0.0049
SiC surface field: bulk 0.333 MV/cm
SiC surface field: fin 0.0466 MV/cm
oxide field: bulk 0.829, fin 0.116 MV/cm
SiC field / rough 2.5 MV/cm breakdown, bulk 0.133
oxide field / rough 10 MV/cm breakdown, bulk 0.083
tunnel barrier 2.7 eV, oxide mass 0.42 (rough)
log10 of oxide tunnelling probability, bulk -103
```
